# The phonon radiation limit as a bound on elastic interface conductance: a numerical check

```python
"""Phonon radiation limit as an upper bound on elastic interface conductance.

Result under test: for a harmonic junction between a soft and a stiff crystal,
    G <= G_min <= G_rad,
G      Landauer conductance per area, reservoir temperatures,
G_min  same integral with the smaller channel number at each frequency,
G_rad  same integral with every soft-solid phonon transmitted.
Model: simple cubic lattices, spacing a, mass m, nearest-neighbour spring K,
three equal and independent polarizations. omega is an angular frequency.
S = 2 - cos(kx a) - cos(ky a) labels the transverse wavevector, and
m omega^2 = 2 K (S + 1 - cos q), where q = kz a.
"""
import numpy as np
from scipy.constants import k as kB, hbar, atomic_mass
from scipy.integrate import quad
from scipy.optimize import brentq

a = 0.3e-9
soft = (200 * atomic_mass, 10.0)
stiff = (100 * atomic_mass, 40.0)
K_interface = 20.0
MW = 1e-6


def sound_speed(solid):
    return a * np.sqrt(solid[1] / solid[0])


def top_frequency(solid):
    return np.sqrt(12 * solid[1] / solid[0])


def heat_weight(omega, T):
    """hbar omega dn/dT for the Bose function n."""
    half = hbar * omega / (2 * kB * T)
    return kB * (half / np.sinh(half)) ** 2


def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def band(solid, S):
    m, K = solid
    return np.sqrt(2 * K * S / m), np.sqrt(2 * K * (S + 2) / m)


def bloch_factor(solid, S, omega):
    """Outgoing or decaying factor per layer, and mask of open channels."""
    m, K = solid
    c = 1 + S - m * omega**2 / (2 * K)
    is_open = np.abs(c) < 1
    root = np.sqrt(np.abs(1 - c**2))
    return np.where(is_open, c + 1j * root, c - np.sign(c) * root), is_open


def smooth_transmission(S, omega, spring=K_interface):
    """Wave-matching result for a smooth soft/stiff interface."""
    ls, open_s = bloch_factor(soft, S, omega)
    lh, open_h = bloch_factor(stiff, S, omega)
    A = soft[1] * (np.conj(ls) - 1)
    B = stiff[1] * (1 - np.conj(lh))
    flux = 4 * soft[1] * ls.imag * stiff[1] * lh.imag
    value = flux / np.abs(A - B - A * B / spring) ** 2
    return np.where(open_s & open_h, value, 0.0)


def band_conductance(T, solids, transmission=None, nk=80, nw=50):
    """Landauer integral over frequencies shared by the bands of solids."""
    s, ws = unit_nodes(nk)
    angle, wk = np.pi * s**2, 2 * s * ws
    S = 2 - np.cos(angle)[:, None] - np.cos(angle)[None, :]
    edges = [band(solid, S) for solid in solids]
    low = np.max([e[0] for e in edges], axis=0)
    high = np.min([e[1] for e in edges], axis=0)
    half = np.maximum(high - low, 0)[..., None] / 2
    u, wu = unit_nodes(nw)
    theta = np.pi * u
    omega = low[..., None] + half * (1 - np.cos(theta))
    integrand = heat_weight(omega, T)
    if transmission is not None:
        integrand = integrand * transmission(S[..., None], omega)
    inner = np.sum(integrand * half * np.sin(theta) * np.pi * wu, axis=-1)
    return 3 / (2 * np.pi * a**2) * (wk @ inner @ wk)


# Channel numbers by counting transverse wavevectors.
n_grid = 1500
angle = (np.arange(n_grid) + 0.5) * np.pi / n_grid
sorted_S = np.sort((2 - np.cos(angle)[:, None] - np.cos(angle)).ravel())


def channels(solid, omega):
    """Channels per area, all three polarizations."""
    W = solid[0] * np.asarray(omega) ** 2 / (2 * solid[1])
    count = np.searchsorted(sorted_S, W) - np.searchsorted(sorted_S, W - 2)
    return 3 / a**2 * count / sorted_S.size


n_freq = 6000
d_omega = top_frequency(stiff) / n_freq
omegas = (np.arange(n_freq) + 0.5) * d_omega
M_soft, M_stiff = channels(soft, omegas), channels(stiff, omegas)


def counted_conductance(T, M):
    return np.sum(heat_weight(omegas, T) * M) * d_omega / (2 * np.pi)


def k_space_limit(T, solid, n=100):
    """Definition: sum over all bulk phonons moving toward the interface."""
    x = (np.arange(n) + 0.5) * np.pi / n
    S = 2 - np.cos(x)[:, None, None] - np.cos(x)[None, :, None]
    omega = np.sqrt(2 * solid[1] / solid[0] * (S + 1 - np.cos(x)))
    vz = a * solid[1] * np.sin(x) / (solid[0] * omega)
    return 3 / (2 * a**3) * np.mean(vz * heat_weight(omega, T))


for T in (50.0, 300.0):
    for solid, M in ((soft, M_soft), (stiff, M_stiff)):
        reference = k_space_limit(T, solid)
        assert abs(band_conductance(T, [solid]) / reference - 1) < 5e-3
        assert abs(counted_conductance(T, M) / reference - 1) < 5e-3

# Debye formula against the isotropic hemisphere integral.
k_debye = (6 * np.pi**2) ** (1 / 3) / a


def debye_limit(T, c):
    xD = hbar * c * k_debye / (kB * T)
    integral = quad(lambda x: x**4 / (4 * np.sinh(x / 2) ** 2), 0, xD)[0]
    return 3 * kB**4 * T**3 / (8 * np.pi**2 * hbar**3 * c**2) * integral


c_soft, c_stiff = sound_speed(soft), sound_speed(stiff)
u, wu = unit_nodes(80)
for T in (20.0, 300.0):
    kk, mu = u[:, None] * k_debye, u[None, :]
    flux = c_soft * mu * heat_weight(c_soft * kk, T) * kk**2
    hemisphere = 3 * k_debye * (wu @ flux @ wu) / (2 * np.pi) ** 2
    assert abs(hemisphere / debye_limit(T, c_soft) - 1) < 1e-6
debye_classical = 3 * kB * c_soft / (4 * a**3)
assert abs(debye_limit(5000.0, c_soft) / debye_classical - 1) < 1e-3

# Low-temperature law and the two limiting ratios, from the lattices.
T_low = 2.0
low_soft = band_conductance(T_low, [soft])
low_stiff = band_conductance(T_low, [stiff])
low_law = np.pi**2 * kB**4 * T_low**3 / (10 * hbar**3 * c_soft**2)
assert abs(low_soft / low_law - 1) < 0.01  # remaining lattice dispersion
assert abs(low_stiff / low_soft / (c_soft / c_stiff) ** 2 - 1) < 0.01
hot_ratio = k_space_limit(5000.0, stiff) / k_space_limit(5000.0, soft)
assert abs(hot_ratio / (c_stiff / c_soft) - 1) < 1e-3
T_cross = brentq(lambda T: band_conductance(T, [stiff])
                 - band_conductance(T, [soft]), 5.0, 300.0, xtol=1e-3)

# Direct scattering solution in a periodic transverse cell.
N = 8
sites = N * N
ix, iy = np.divmod(np.arange(sites), N)
modes = np.exp(2j * np.pi * (np.outer(ix, ix) + np.outer(iy, iy)) / N) / N
S_cell = 2 - np.cos(2 * np.pi * ix / N) - np.cos(2 * np.pi * iy / N)
laplacian = 4 * np.eye(sites)
for i in range(sites):
    for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
        j = ((ix[i] + dx) % N) * N + (iy[i] + dy) % N
        laplacian[i, j] -= 1


def scatter(omega, left, right, layer):
    """Transmitted and reflected totals, then left and right channel counts."""
    masses, lateral, spring_l, spring_r = layer
    matrix = np.zeros((3 * sites, 3 * sites), complex)
    b = [slice(i * sites, (i + 1) * sites) for i in range(3)]
    factors = []
    for solid, block, spring in ((left, b[0], spring_l),
                                 (right, b[2], spring_r)):
        m, K = solid
        factor, is_open = bloch_factor(solid, S_cell, omega)
        factors.append((factor, is_open))
        outside = (modes * factor) @ modes.conj().T
        matrix[block, block] = ((m * omega**2 - K) * np.eye(sites)
                                - K * laplacian - np.diag(spring)
                                + K * outside)
        matrix[block, b[1]] = np.diag(spring)
        matrix[b[1], block] = np.diag(spring)
    matrix[b[1], b[1]] = (np.diag(masses * omega**2 - spring_l - spring_r)
                          - lateral * laplacian)
    (fl, ol), (fr, orr) = factors
    incoming = modes[:, ol]
    flux_in = left[1] * fl.imag[ol]
    source = np.zeros((3 * sites, ol.sum()), complex)
    source[b[0]] = 2j * flux_in * incoming
    motion = np.linalg.solve(matrix, source)
    t = (modes.conj().T @ motion[b[2]])[orr]
    r = (modes.conj().T @ (motion[b[0]] - incoming))[ol]
    sent = np.sum(np.abs(t)**2 * right[1] * fr.imag[orr][:, None] / flux_in)
    back = np.sum(np.abs(r)**2 * flux_in[:, None] / flux_in)
    return sent, back, ol.sum(), orr.sum()


ones = np.ones(sites)
smooth_layer = (soft[0] * ones, soft[1], soft[1] * ones, K_interface * ones)
perfect_layer = (soft[0] * ones, soft[1], soft[1] * ones, soft[1] * ones)
rng = np.random.default_rng(7)
rough_layer = (rng.uniform(100, 200, sites) * atomic_mass, 20.0,
               rng.uniform(5, 40, sites), rng.uniform(5, 40, sites))
reversed_layer = (rough_layer[0], rough_layer[1],
                  rough_layer[3], rough_layer[2])

n_cell = 120
step = top_frequency(soft) / n_cell
cell_omegas = (np.arange(n_cell) + 0.5) * step
rough_rows, smooth_cell = [], []
for i, w in enumerate(cell_omegas):
    sent, back, ns, nh = scatter(w, soft, stiff, rough_layer)
    assert abs(sent + back - ns) < 1e-6
    assert sent <= min(ns, nh) + 1e-6
    rough_rows.append((sent, min(ns, nh), ns))
    smooth_cell.append(np.sum(smooth_transmission(S_cell, w)))
    if i % 12 == 5:
        other_way = scatter(w, stiff, soft, reversed_layer)[0]
        assert abs(other_way - sent) < 1e-6
        direct = scatter(w, soft, stiff, smooth_layer)[0]
        assert abs(direct - smooth_cell[-1]) < 1e-6
        perfect = scatter(w, soft, soft, perfect_layer)
        assert abs(perfect[0] - perfect[2]) < 1e-6
rough_rows = np.array(rough_rows)
cell_factor = 3 * step / (2 * np.pi * sites * a**2)
cell_weight = heat_weight(cell_omegas, 300.0) * cell_factor
G_rough, G_cell_min, G_cell_soft = cell_weight @ rough_rows
G_cell_smooth = cell_weight @ np.array(smooth_cell)
assert G_rough <= G_cell_min <= G_cell_soft

print("Lattice spacing: %.2f nm" % (a * 1e9))
for name, solid in (("Soft", soft), ("Stiff", stiff)):
    print("%s mass: %.0f u; spring: %.0f N/m"
          % (name, solid[0] / atomic_mass, solid[1]))
    print("%s sound speed: %.0f m/s; top frequency: %.2f rad/ps"
          % (name, sound_speed(solid), top_frequency(solid) * 1e-12))
print("Interface spring: %.0f N/m" % K_interface)

print("Channels and smooth-interface transmission, per nm^2:")
x = (np.arange(600) + 0.5) * np.pi / 600
S_plane = 2 - np.cos(x)[:, None] - np.cos(x)
for w in (2e12, 10e12, 18.5e12):
    ms, mh = channels(soft, w), channels(stiff, w)
    total = 3 / a**2 * np.mean(smooth_transmission(S_plane, w))
    assert total <= min(ms, mh)
    print("  omega %.1f rad/ps: soft %.3f, stiff %.3f, transmitted %.3f"
          % (w * 1e-12, ms * 1e-18, mh * 1e-18, total * 1e-18))

print("Conductances in MW m^-2 K^-1:")
for T in (10.0, 50.0, 300.0):
    Gs, Gh = band_conductance(T, [soft]), band_conductance(T, [stiff])
    Gmin = counted_conductance(T, np.minimum(M_soft, M_stiff))
    Gpar = band_conductance(T, [soft, stiff])
    G = band_conductance(T, [soft, stiff], smooth_transmission)
    coarse = band_conductance(T, [soft, stiff], smooth_transmission, 60, 40)
    assert abs(coarse / G - 1) < 5e-3
    assert G < Gpar < Gmin * 1.002 and Gmin < Gs and Gmin < Gh * 1.005
    print("  T = %.0f K: soft limit %.2f, stiff limit %.2f"
          % (T, Gs * MW, Gh * MW))
    print("    smaller-channel bound %.2f, with k_parallel kept %.2f"
          % (Gmin * MW, Gpar * MW))
    print("    smooth interface %.2f, fraction of soft limit %.3f"
          % (G * MW, G / Gs))
print("Soft and stiff limits cross at: %.1f K" % T_cross)
print("Stiff/soft limit ratio at %.0f K: %.4f; (c_soft/c_stiff)^2: %.4f"
      % (T_low, low_stiff / low_soft, (c_soft / c_stiff) ** 2))
print("Stiff/soft limit ratio, classical: %.3f" % hot_ratio)
print("Soft limit at %.0f K: lattice %.4f, Debye T^3 law %.4f MW m^-2 K^-1"
      % (T_low, low_soft * MW, low_law * MW))
print("Debye soft limit at 300 K: %.1f MW m^-2 K^-1"
      % (debye_limit(300.0, c_soft) * MW))
print("Debye soft limit, classical: %.1f MW m^-2 K^-1"
      % (debye_classical * MW))
print("Debye/lattice soft limit at 300 K: %.3f"
      % (debye_limit(300.0, c_soft) / band_conductance(300.0, [soft])))

print("Smooth interface at 300 K for other interface springs:")
ceiling = band_conductance(300.0, [soft, stiff])
for spring in (5.0, 10.0, 20.0, 40.0, 80.0):
    G = band_conductance(300.0, [soft, stiff],
                         lambda S, w: smooth_transmission(S, w, spring))
    assert G < ceiling
    print("  spring %.0f N/m: %.2f MW m^-2 K^-1" % (spring, G * MW))

print("Periodic 8 x 8 cell at 300 K, in MW m^-2 K^-1:")
print("  smooth %.2f, rough %.2f" % (G_cell_smooth * MW, G_rough * MW))
print("  smaller-channel bound %.2f, soft limit %.2f"
      % (G_cell_min * MW, G_cell_soft * MW))
print("done: every assertion held")
```

It prints:

```
Lattice spacing: 0.30 nm
Soft mass: 200 u; spring: 10 N/m
Soft sound speed: 1646 m/s; top frequency: 19.01 rad/ps
Stiff mass: 100 u; spring: 40 N/m
Stiff sound speed: 4656 m/s; top frequency: 53.76 rad/ps
Interface spring: 20 N/m
Channels and smooth-interface transmission, per nm^2:
  omega 2.0 rad/ps: soft 0.355, stiff 0.044, transmitted 0.042
  omega 10.0 rad/ps: soft 11.891, stiff 1.131, transmitted 0.913
  omega 18.5 rad/ps: soft 1.752, stiff 4.165, transmitted 0.000
Conductances in MW m^-2 K^-1:
  T = 10 K: soft limit 12.67, stiff limit 1.43
    smaller-channel bound 1.43, with k_parallel kept 1.34
    smooth interface 1.22, fraction of soft limit 0.097
  T = 50 K: soft limit 265.89, stiff limit 183.85
    smaller-channel bound 36.95, with k_parallel kept 10.40
    smooth interface 8.51, fraction of soft limit 0.032
  T = 300 K: soft limit 354.23, stiff limit 943.25
    smaller-channel bound 52.96, with k_parallel kept 11.99
    smooth interface 9.72, fraction of soft limit 0.027
Soft and stiff limits cross at: 62.2 K
Stiff/soft limit ratio at 2 K: 0.1246; (c_soft/c_stiff)^2: 0.1250
Stiff/soft limit ratio, classical: 2.828
Soft limit at 2 K: lattice 0.0906, Debye T^3 law 0.0903 MW m^-2 K^-1
Debye soft limit at 300 K: 622.1 MW m^-2 K^-1
Debye soft limit, classical: 631.3 MW m^-2 K^-1
Debye/lattice soft limit at 300 K: 1.756
Smooth interface at 300 K for other interface springs:
  spring 5 N/m: 4.34 MW m^-2 K^-1
  spring 10 N/m: 8.68 MW m^-2 K^-1
  spring 20 N/m: 9.72 MW m^-2 K^-1
  spring 40 N/m: 8.68 MW m^-2 K^-1
  spring 80 N/m: 8.01 MW m^-2 K^-1
Periodic 8 x 8 cell at 300 K, in MW m^-2 K^-1:
  smooth 11.94, rough 33.77
  smaller-channel bound 57.39, soft limit 355.29
done: every assertion held
```
